**Survival of an electron on an atom leaving a metal**

The program tests P = exp(−S), with S = Γ₀λ/(ħv), for an occupied level leaving a flat, wide band with empty states at the level. Here Γ₀ is the full level width at the starting distance, λ its decay length and v the constant speed. The reference is direct propagation of the one-electron Schrödinger equation with hundreds of discrete metal levels. The assertions cover survival at finite and infinite time, a moving level, the first-order finite-band correction, and the size and normalisation of the refilling from the Fermi sea. For caesium leaving tungsten with 1 keV of normal energy and rough typical parameters, the output gives S = 1.99 and P = 0.136. Refilling at zero temperature adds about 0.003 in one spin channel. Changing Γ₀λ by 30 % either way moves P between 0.075 and 0.25. This shows the sensitivity to the width and is not an error bar: the simple tunnelling estimate of λ is about half the 0.1 nm used, which at the same Γ₀ would give P ≈ 0.37. The value of P also holds only for an atom that is neutral at the chosen starting distance of 0.3 nm, and it depends strongly on that choice.

## Numerical verification

```python
"""
Result under test: an electron on a level leaving a metal at constant speed v,
with level width Gamma(z) = Gamma0*exp(-(z-z0)/lam), survives with probability
    P = exp(-S),   S = Gamma0*lam/(hbar*v)
for a flat, infinitely wide band with empty states at the level.
Gamma is the full width (population decay rate times hbar), Gamma0 its value at
the starting distance z0, and lam its decay length.
The independent road is direct propagation with many discrete metal levels.
Inside the propagation hbar = 1: time is measured in hbar / (energy unit).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.special import expit, factorial


def propagate(level, gamma0, alpha, e_low, e_high, spacing, t_end, dt):
    """Return |<a|U|a>|^2, metal energies and |<a|U|k>|^2.

    The final atomic state is carried back from t_end to 0, so that one vector
    yields the transfer probabilities from every initial state.
    Each step is a product of exact unitary factors.
    """
    count = int(round((e_high - e_low) / spacing))
    energies = e_low + spacing * (np.arange(count) + 0.5)
    band_phase = np.exp(1j * energies * dt)
    steps = int(round(t_end / dt))
    atom = 1.0 + 0.0j
    metal = np.zeros(count, dtype=complex)
    root = np.sqrt(count)
    for j in range(steps - 1, -1, -1):
        width = gamma0 * np.exp(-alpha * (j + 0.5) * dt)
        angle = np.sqrt(count * width * spacing / (2 * np.pi)) * dt
        c, s = np.cos(angle), np.sin(angle)
        bright = metal.sum() / root
        new_bright = c * bright + 1j * s * atom
        atom = c * atom + 1j * s * bright
        metal += (new_bright - bright) / root
        metal *= band_phase
        atom *= np.exp(1j * level(j * dt) * dt)
    return abs(atom) ** 2, energies, abs(metal) ** 2


def refill_spectrum(delta, strength):
    """Wide-band transfer probability per unit delta, constant level."""
    total = np.zeros(len(delta), dtype=complex)
    for n in range(45):
        total += (-strength / 2) ** n / factorial(n) / (n + 0.5 - 1j * delta)
    return strength / (2 * np.pi) * abs(total) ** 2


def fixed_level(t):
    return 0.0


# ---- Tests in scaled units: hbar*v/lam = 1, hence Gamma0 = S ----
print("SCALED TESTS (energies in units of hbar*v/lam)")
deviations = {}
for S_test, B in ((1.0, 20.0), (1.0, 80.0), (4.0, 80.0)):
    p, _, _ = propagate(fixed_level, S_test, 1.0, -B, B, 0.2, 14.0, 0.1 / B)
    deviation = np.log(p) + S_test
    predicted = S_test / (np.pi * B) * (1 - S_test / 2)
    deviations[(S_test, B)] = deviation
    print(f"S={S_test:.0f}, B={B:.0f}: P={p:.5f}, exp(-S)={np.exp(-S_test):.5f}")
    print(f"  ln P + S: propagated {deviation:.5f}, predicted {predicted:.5f}")
    if B == 80.0:
        # first-order formula; next order is a few per cent of it
        assert abs(deviation - predicted) < 0.10 * abs(predicted)
assert abs(deviations[(1.0, 80.0)]) < 0.35 * abs(deviations[(1.0, 20.0)])

# Survival at a finite time; finite-band error is of order Gamma0/B = 0.0125
p_mid, _, _ = propagate(fixed_level, 1.0, 1.0, -80, 80, 0.2, 1.0, 0.00125)
p_mid_formula = np.exp(-(1 - np.exp(-1.0)))
print(f"S=1, at t=lam/v: P={p_mid:.5f}, formula {p_mid_formula:.5f}")
assert abs(np.log(p_mid / p_mid_formula)) < 0.0125

# A strongly moving level must leave the survival unchanged in a wide band
p_move, _, _ = propagate(lambda t: 6 * np.exp(-t), 1.0, 1.0,
                         -80, 80, 0.2, 14.0, 0.00125)
print(f"S=1, level moving by 6 units: P={p_move:.5f}")
assert abs(np.log(p_move) + 1.0) < 0.01

# Refill of a level D above the Fermi energy
S_test, D, B = 2.0, 8.0, 80.0
p, energies, transfer = propagate(fixed_level, S_test, 1.0, -B, B, 0.2,
                                  14.0, 0.00125)
refill_direct = transfer[energies < -D].sum()
grid = np.linspace(D, B, 8001)
refill_quad = trapezoid(refill_spectrum(grid, S_test), grid)
refill_lead = np.exp(-S_test) * S_test / (2 * np.pi) * (1 / D - 1 / B)
print(f"Refill, S=2, D=8: propagated {refill_direct:.5f}, "
      f"spectrum {refill_quad:.5f}, leading {refill_lead:.5f}")
assert abs(refill_direct / refill_quad - 1) < 0.06   # finite-band effect
assert abs(refill_lead / refill_quad - 1) < 0.03     # order 1/D^2

# The spectrum over all energies must hold exactly the lost probability
grid = np.linspace(-400, 400, 40001)
norm = trapezoid(refill_spectrum(grid, S_test), grid)
norm += np.exp(-S_test) * S_test / (np.pi * 400)     # tails beyond the grid
print(f"Spectrum integral, S=2: {norm:.5f}, 1-P = {1-np.exp(-S_test):.5f}")
assert abs(norm - (1 - np.exp(-S_test))) < 1e-4

# ---- Worked example: neutral caesium leaving clean tungsten ----
hbar_eVs = const.hbar / const.e
mass_u = 132.905
work_function, ionization, affinity = 5.2, 3.9, 0.47   # eV, rough
gamma0, z0, lam = 0.5, 0.3, 0.1                        # eV, nm, nm, rough
energy_normal = 1000.0                                 # eV
half_band = 10.0                                       # eV, rough flat band


def normal_speed(energy_eV):
    return np.sqrt(2 * energy_eV * const.e / (mass_u * const.atomic_mass))


v = normal_speed(energy_normal)
exit_time = lam * 1e-9 / v
alpha = hbar_eVs / exit_time                           # hbar*v/lam in eV
S = gamma0 / alpha
P = np.exp(-S)
image_nm = const.e / (4 * np.pi * const.epsilon_0) / 4 * 1e9   # eV nm
image_start = image_nm / z0
gap_far = work_function - ionization
gap_start = gap_far + image_start

print("EXAMPLE: Cs leaving W (rough typical inputs)")
print(f"Cs mass {mass_u:.3f} u; normal energy {energy_normal:.0f} eV")
print(f"Work function {work_function} eV; ionization energy {ionization} eV")
print(f"Gamma0 {gamma0} eV; z0 {z0} nm; decay length {lam} nm")
print(f"Normal speed {v:.4e} m/s")
print(f"Exit time lam/v {exit_time*1e15:.3f} fs")
print(f"hbar*v/lam {alpha:.4f} eV")
print(f"Exponent S {S:.4f}")
print(f"Survival P {P:.4f} = {100*P:.2f} %")
print(f"Ionized fraction 1-P {1-P:.4f}")
for multiple in (1, 3):
    part = np.exp(-S * (1 - np.exp(-multiple)))
    print(f"Survival at z = {z0+multiple*lam:.1f} nm: {part:.4f}")
for energy in (100.0, 10000.0):
    S_other = gamma0 * lam * 1e-9 / (hbar_eVs * normal_speed(energy))
    print(f"At {energy:.0f} eV: S {S_other:.3f}, P {np.exp(-S_other):.4f}")
v_half = gamma0 * lam * 1e-9 / (hbar_eVs * np.log(2))
e_half = 0.5 * mass_u * const.atomic_mass * v_half**2 / const.e
print(f"P = 1/2 at speed {v_half:.4e} m/s, energy {e_half:.0f} eV")

print("NEGLECTED EFFECTS")
print(f"Level above E_F: {gap_start:.3f} eV at z0, {gap_far:.3f} eV far away")


def image_level(t):
    return gap_far + image_nm / (z0 + lam * alpha * t)


p_band, energies, transfer = propagate(image_level, gamma0, alpha, -half_band,
                                       half_band, 0.05, 14 / alpha, 0.01)
print(f"P with image shift and band of +-{half_band:.0f} eV: {p_band:.4f}")
assert abs(np.log(p_band / P)) < 0.05

refill_cold = transfer[energies < 0].sum()
refill_estimate = P * gamma0 / (2 * np.pi) * (
    1 / gap_start - 1 / (gap_start + half_band))
print(f"Refill at 0 K: propagated {refill_cold:.5f}, "
      f"estimate {refill_estimate:.5f}")
assert abs(refill_cold / refill_estimate - 1) < 0.15
for temperature in (300.0, 1500.0):
    kT = const.k * temperature / const.e
    refill = (transfer * expit(-energies / kT)).sum()
    print(f"Refill at {temperature:.0f} K: one spin {refill:.5f}, "
          f"doubled for two spins {2*refill:.5f}")

k_fermi = np.sqrt(2 * const.m_e * half_band * const.e) / const.hbar
doppler = hbar_eVs * k_fermi * v
refill_doppler = transfer[energies < doppler].sum()
print(f"Exit at 45 degrees: metal energies shift by up to {doppler:.3f} eV")
print(f"  upper estimate of refill, one spin, 0 K: {refill_doppler:.5f}")
speed_change = 1 - np.sqrt(1 - image_start / energy_normal)
print(f"Largest slowing by image force {100*speed_change:.3f} %")
negative_gap = work_function - affinity - image_start
print(f"Negative-ion level (affinity {affinity} eV) above E_F at z0: "
      f"{negative_gap:.2f} eV")
print(f"Gamma0*lam 30 % larger: P {np.exp(-1.3*S):.4f}; "
      f"30 % smaller: P {np.exp(-0.7*S):.4f}")
assert gap_far > 4 * alpha and gap_far > 2 * gamma0 and negative_gap > 0

print("finished without a failed check")
```

It prints:

```
SCALED TESTS (energies in units of hbar*v/lam)
S=1, B=20: P=0.37083, exp(-S)=0.36788
  ln P + S: propagated 0.00799, predicted 0.00796
S=1, B=80: P=0.36861, exp(-S)=0.36788
  ln P + S: propagated 0.00199, predicted 0.00199
S=4, B=80: P=0.01802, exp(-S)=0.01832
  ln P + S: propagated -0.01617, predicted -0.01592
S=1, at t=lam/v: P=0.53340, formula 0.53146
S=1, level moving by 6 units: P=0.36862
Refill, S=2, D=8: propagated 0.00490, spectrum 0.00490, leading 0.00485
Spectrum integral, S=2: 0.86466, 1-P = 0.86466
EXAMPLE: Cs leaving W (rough typical inputs)
Cs mass 132.905 u; normal energy 1000 eV
Work function 5.2 eV; ionization energy 3.9 eV
Gamma0 0.5 eV; z0 0.3 nm; decay length 0.1 nm
Normal speed 3.8104e+04 m/s
Exit time lam/v 2.624 fs
hbar*v/lam 0.2508 eV
Exponent S 1.9936
Survival P 0.1362 = 13.62 %
Ionized fraction 1-P 0.8638
Survival at z = 0.4 nm: 0.2836
Survival at z = 0.6 nm: 0.1504
At 100 eV: S 6.304, P 0.0018
At 10000 eV: S 0.630, P 0.5324
P = 1/2 at speed 1.0959e+05 m/s, energy 8272 eV
NEGLECTED EFFECTS
Level above E_F: 2.500 eV at z0, 1.300 eV far away
P with image shift and band of +-10 eV: 0.1362
Refill at 0 K: propagated 0.00343, estimate 0.00347
Refill at 300 K: one spin 0.00343, doubled for two spins 0.00685
Refill at 1500 K: one spin 0.00346, doubled for two spins 0.00693
Exit at 45 degrees: metal energies shift by up to 0.406 eV
  upper estimate of refill, one spin, 0 K: 0.00424
Largest slowing by image force 0.060 %
Negative-ion level (affinity 0.47 eV) above E_F at z0: 3.53 eV
Gamma0*lam 30 % larger: P 0.0749; 30 % smaller: P 0.2477
finished without a failed check
```
